# Impurity-limited conductivity of a Rashba gas above and below the band crossing: verification in Python

```python
"""
Conductivity of a two-dimensional Rashba gas with delta impurities.
Result under test (n0 = density at the band crossing, x = n/n0):
  sigma = n e^2 tau0/m                     for n >= n0
  sigma = n0 e^2 tau0/(2m) * (x^4 + x^2)   for n <= n0
tau0 is the Born scattering time of the same gas without spin-orbit coupling.
Model units: hbar = m = e = 1.  H = k^2/2 + alpha (kx sigma_y - ky sigma_x).
'disorder' = (impurity density) * (strength)^2 = 1/tau0 in these units.
With alpha = 1 the momentum unit is k0 and the energy unit is 2*E0.
Road 1: matrix solution of the Boltzmann equation on discretized contours.
Road 2: Kubo formula, self-consistent Born self-energy and ladder vertex.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, fsolve

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
ID = np.eye(2, dtype=complex)


def hamiltonian(kx, ky, alpha):
    return 0.5 * (kx**2 + ky**2) * ID + alpha * (kx * SY - ky * SX)


def band_energy(k, band, alpha):
    return np.linalg.eigvalsh(hamiltonian(k, 0.0, alpha))[band]


def fermi_contours(energy, alpha):
    """List of (radius, band, radial velocity), found numerically."""
    found = []
    scan = np.linspace(1e-3, 6.0, 301)
    for band in (0, 1):
        gap = np.array([band_energy(k, band, alpha) for k in scan]) - energy
        for i in np.nonzero(gap[:-1] * gap[1:] < 0)[0]:
            k = brentq(lambda p: band_energy(p, band, alpha) - energy,
                       scan[i], scan[i + 1])
            h = 1e-5
            slope = (band_energy(k + h, band, alpha)
                     - band_energy(k - h, band, alpha)) / (2 * h)
            found.append((k, band, slope))
    return found


def boltzmann(energy, alpha, disorder, reach=0.0, n_angle=24):
    """Full solution; 'reach' is the Gaussian range of the impurities."""
    contours = fermi_contours(energy, alpha)
    density = sum(np.sign(v) * k**2 for k, _, v in contours) / (4 * np.pi)
    kvec, spinor, vx, weight, signed_kx = [], [], [], [], []
    for k, band, slope in contours:
        for a in 2 * np.pi * (np.arange(n_angle) + 0.3) / n_angle:
            kx, ky = k * np.cos(a), k * np.sin(a)
            vectors = np.linalg.eigh(hamiltonian(kx, ky, alpha))[1]
            kvec.append((kx, ky))
            spinor.append(vectors[:, band])
            vx.append(slope * np.cos(a))
            weight.append(k / (2 * np.pi * abs(slope) * n_angle))
            signed_kx.append(np.sign(slope) * kx)
    kvec, spinor = np.array(kvec), np.array(spinor)
    vx, weight = np.array(vx), np.array(weight)
    overlap = abs(spinor.conj() @ spinor.T)**2
    transfer2 = ((kvec[:, None] - kvec[None])**2).sum(axis=2)
    rate = 2 * np.pi * disorder * overlap * np.exp(-transfer2 * reach**2)
    out_rate = rate @ weight
    collision = np.diag(out_rate) - rate * weight[None, :]
    path = np.linalg.lstsq(collision, vx, rcond=1e-12)[0]
    return dict(n=density, sigma=np.sum(weight * vx * path),
                bare=np.sum(weight * vx**2 / out_rate), path=path,
                signed_kx=np.array(signed_kx), out=out_rate)


def law(x):
    """Conductivity divided by n0 e^2 tau0/m."""
    return x if x >= 1 else 0.5 * (x**4 + x**2)


def energy_at(x):
    """Fermi energy for alpha = 1 (checked against counted densities)."""
    return 0.5 * (x**2 - 1) if x < 1 else x - 1.0


# Density at the crossing, from the lower-band contour at zero energy
k_cross = brentq(lambda k: band_energy(k, 0, 1.0), 0.5, 6.0)
n_cross = k_cross**2 / (4 * np.pi)
assert abs(n_cross * np.pi - 1) < 1e-8

# Road 1: matrix Boltzmann equation
test_rate = 0.01
worst_sigma = worst_path = worst_bare = 0.0
for x in (0.3, 0.5, 0.8, 1.2, 1.5, 2.0):
    r = boltzmann(energy_at(x), 1.0, test_rate)
    assert abs(r["n"] / n_cross - x) < 1e-6
    scaled = r["sigma"] * test_rate / n_cross
    worst_sigma = max(worst_sigma, abs(scaled / law(x) - 1))
    factor = x**2 if x < 1 else 1.0
    expected_path = factor * r["signed_kx"] / test_rate
    error = np.max(abs(r["path"] - expected_path))
    worst_path = max(worst_path, error / np.max(abs(expected_path)))
    expected_rate = test_rate / min(x, 1.0)
    assert np.max(abs(r["out"] / expected_rate - 1)) < 1e-6
    if x < 1:
        bare = r["bare"] * test_rate / n_cross
        worst_bare = max(worst_bare, abs(bare / (0.5 * x**2) - 1))
assert worst_sigma < 1e-6 and worst_path < 1e-6 and worst_bare < 1e-6

# Fixed density above the crossing, different spin-orbit strengths
fixed_n = 1.2
alpha_ratios = []
for alpha in (0.5, 1.0, 1.5):
    r = boltzmann(np.pi * fixed_n - alpha**2, alpha, test_rate)
    assert abs(r["n"] / fixed_n - 1) < 1e-6
    alpha_ratios.append(r["sigma"] * test_rate / fixed_n)
assert max(abs(np.array(alpha_ratios) - 1)) < 1e-6

# Road 2: Kubo formula on a radial grid k = sinh(t), alpha = 1
t_grid = np.linspace(0.0, 5.0, 16001)
k_grid = np.sinh(t_grid)
k_weight = k_grid * np.cosh(t_grid) * (t_grid[1] - t_grid[0]) / (2 * np.pi)
k_weight[-1] *= 0.5
bands = np.array([0.5 * k_grid**2 + k_grid, 0.5 * k_grid**2 - k_grid])


def local_green(energy, gamma):
    """Local Green function per spin."""
    return 0.5 * np.sum(k_weight / (energy + 1j * gamma - bands))


def broadened_density(energy, gamma):
    """Density for the self-consistent Born self-energy."""
    z = energy + 1j * gamma - bands
    filling = 1 - np.angle(z) / np.pi + gamma / np.pi * (1 / z).real
    return np.sum(k_weight * filling)


def trace_product(a, b):
    return np.einsum("nij,nji->n", a, b)


def kubo(x, disorder):
    """Ladder conductivity over n0 e^2 tau0/m, and half-width gamma."""
    def conditions(p):
        gamma = np.exp(p[1])
        return [broadened_density(p[0], gamma) / n_cross - x,
                -disorder * local_green(p[0], gamma).imag / gamma - 1]
    start = [energy_at(x), np.log(0.5 * disorder / min(x, 1.0))]
    solution = fsolve(conditions, start, xtol=1e-10)
    assert np.max(np.abs(conditions(solution))) < 1e-6
    energy, gamma = solution[0], np.exp(solution[1])
    angles = 2 * np.pi * (np.arange(6) + 0.2) / 6
    kx = np.outer(k_grid, np.cos(angles)).ravel()
    ky = np.outer(k_grid, np.sin(angles)).ravel()
    w = np.repeat(k_weight / 6, 6)
    h = (0.5 * (kx**2 + ky**2)[:, None, None] * ID
         + kx[:, None, None] * SY - ky[:, None, None] * SX)
    g_ret = np.linalg.inv((energy + 1j * gamma) * ID - h)
    g_adv = g_ret.conj().transpose(0, 2, 1)
    left = SY @ g_ret
    j_momentum = 0.5 * np.sum(w * kx * trace_product(left, g_adv))
    j_spin = 0.5 * np.sum(w * trace_product(left, SY @ g_adv))
    spin_vertex = (1 + disorder * j_momentum) / (1 - disorder * j_spin)
    velocity = kx[:, None, None] * ID + SY
    dressed = kx[:, None, None] * ID + spin_vertex * SY
    vg = velocity @ g_ret
    integrand = (trace_product(vg, dressed @ g_adv)
                 - trace_product(vg, vg))
    sigma = np.sum(w * integrand).real / (2 * np.pi)
    return sigma * disorder / n_cross, gamma


sample_x = (0.5, 0.8, 1.5)
weak_disorder = 0.004
weak_ratio = {x: kubo(x, weak_disorder)[0] / law(x) for x in sample_x}
for x in sample_x:
    # finite broadening and the momentum grid leave a small difference;
    # at x = 1.5 the grid error is as large as the difference itself
    assert abs(weak_ratio[x] - 1) < 0.03, (x, weak_ratio[x])

# Worked example, SI units inside
mass_ratio, alpha_eVnm, tau0 = 0.2, 0.3, 1e-13
impurity_cm2, reach_nm = 3e13, 0.3
mass = mass_ratio * const.m_e
alpha_si = alpha_eVnm * const.e * 1e-9
k0 = mass * alpha_si / const.hbar**2
e0 = mass * alpha_si**2 / (2 * const.hbar**2)
n0 = k0**2 / np.pi
sigma0 = n0 * const.e**2 * tau0 / mass
mu0 = const.e * tau0 / mass
disorder = const.hbar / tau0 / (2 * e0)
strength = np.sqrt(disorder * k0**2 / (impurity_cm2 * 1e4))
strength_eVnm2 = strength * const.hbar**2 / mass / const.e * 1e18

print(f"mass = {mass_ratio} electron masses")
print(f"alpha = {alpha_eVnm} eV nm")
print(f"tau0 = {tau0 * 1e12:.2f} ps")
print(f"k0 = {k0 * 1e-9:.4f} 1/nm")
print(f"E0 = {e0 / const.e:.4f} eV")
print(f"n0 = {n0 * 1e-4:.4e} cm^-2")
print(f"e tau0/m = {mu0 * 1e4:.1f} cm2/Vs")
print(f"sigma at crossing = {sigma0 * 1e3:.4f} mS")
print(f"hbar/tau0 = {const.hbar / tau0 / const.e:.5f} eV")
print(f"hbar/(E0 tau0) = {2 * disorder:.4f}")
print(f"its cube root (scale of x) = {(2 * disorder)**(1 / 3):.3f}")
print(f"Boltzmann max rel. error, sigma = {worst_sigma:.1e}")
print(f"Boltzmann max rel. error, path = {worst_path:.1e}")
print(f"max rel. error, x^2 part alone = {worst_bare:.1e}")
print("sigma m/(n e^2 tau0), alpha 0.5, 1, 1.5 (model units):")
print("  " + ", ".join(f"{r:.7f}" for r in alpha_ratios))
print(f"Kubo/Boltzmann, hbar/(E0 tau0) = {2 * weak_disorder:.3f}:")
for x in sample_x:
    print(f"  x={x}: {weak_ratio[x]:.4f}")

print("x | n (cm^-2) | sigma (mS) | mobility (cm2/Vs)")
for x in (0.5, 0.8, 1.0, 1.5):
    sigma = sigma0 * law(x)
    mobility = sigma / (x * n0 * const.e)
    print(f"  {x} | {x * n0 * 1e-4:.3e} | {sigma * 1e3:.4f}"
          f" | {mobility * 1e4:.1f}")
x = 0.5
print(f"x=0.5: Drude would give {sigma0 * x * 1e3:.4f} mS")
print(f"x=0.5: x^2 part {sigma0 * x**2 / 2 * 1e3:.4f} mS")
print(f"x=0.5: x^4 part {sigma0 * x**4 / 2 * 1e3:.4f} mS")
print(f"x=0.5: Fermi energy from bottom {x**2 * e0 / const.e:.4f} eV")

# Sizes of neglected effects for these parameters
print("Kubo/Boltzmann for the example | half-width (eV)")
for x in sample_x:
    value, gamma = kubo(x, disorder)
    print(f"  x={x}: {value / law(x):.4f}"
          f" | {gamma * 2 * e0 / const.e:.5f}")


def thermal_conductivity(x, temperature):
    """Elastic-scattering average at fixed density, over sigma0."""
    t = const.k * temperature / e0
    s = np.linspace(0.0, 6.0, 120001)
    u = s**2                       # energy from the bottom over E0
    count = np.where(u < 1, s, 0.5 * (u + 1))
    conduct = np.where(u < 1, 0.5 * u * (1 + u), 0.5 * (1 + u))

    def average(values, mu):
        arg = np.clip((u - mu) / (2 * t), -300, 300)
        return trapezoid(values * 2 * s / (4 * t * np.cosh(arg)**2), s)
    mu = brentq(lambda m: average(count, m) - x, -10.0, 10.0)
    return average(conduct, mu)


print("sigma(T)/sigma(0) at x=0.5, no phonons:")
for temperature in (4, 77, 300):
    ratio = thermal_conductivity(0.5, temperature) / law(0.5)
    if temperature == 4:
        assert abs(ratio - 1) < 0.01
    print(f"  {temperature} K: {ratio:.4f}")

print(f"Impurity range {reach_nm} nm: sigma/sigma(delta)")
for x in sample_x:
    r = boltzmann(energy_at(x), 1.0, disorder, reach_nm * 1e-9 * k0)
    print(f"  x={x}: {r['sigma'] * disorder / n_cross / law(x):.4f}")

print(f"Impurity density = {impurity_cm2:.1e} cm^-2")
print(f"Impurity strength |V| = {strength_eVnm2:.4f} eV nm2")
print("Multiple scattering, sigma/sigma(Born): V>0 | V<0")
green_cross = local_green(0.0, 0.004).real
for x in sample_x:
    shift = local_green(energy_at(x), 0.004) - green_cross
    print(f"  x={x}: {abs(1 - strength * shift)**2:.4f}"
          f" | {abs(1 + strength * shift)**2:.4f}")

interference = const.e**2 / (2 * np.pi * const.h)
print("Interference e^2/(2 pi h) over sigma, per unit log:")
for x in sample_x:
    print(f"  x={x}: {interference / (sigma0 * law(x)):.4f}")

print("finished without a failed check")
```

Printed output:

```
mass = 0.2 electron masses
alpha = 0.3 eV nm
tau0 = 0.10 ps
k0 = 0.7874 1/nm
E0 = 0.1181 eV
n0 = 1.9735e+13 cm^-2
e tau0/m = 879.4 cm2/Vs
sigma at crossing = 2.7807 mS
hbar/tau0 = 0.00658 eV
hbar/(E0 tau0) = 0.0557
its cube root (scale of x) = 0.382
Boltzmann max rel. error, sigma = 4.7e-11
Boltzmann max rel. error, path = 4.9e-11
max rel. error, x^2 part alone = 3.9e-11
sigma m/(n e^2 tau0), alpha 0.5, 1, 1.5 (model units):
  1.0000000, 1.0000000, 1.0000000
Kubo/Boltzmann, hbar/(E0 tau0) = 0.008:
  x=0.5: 0.9998
  x=0.8: 0.9983
  x=1.5: 0.9999
x | n (cm^-2) | sigma (mS) | mobility (cm2/Vs)
  0.5 | 9.868e+12 | 0.4345 | 274.8
  0.8 | 1.579e+13 | 1.4593 | 576.9
  1.0 | 1.974e+13 | 2.7807 | 879.4
  1.5 | 2.960e+13 | 4.1710 | 879.4
x=0.5: Drude would give 1.3903 mS
x=0.5: x^2 part 0.3476 mS
x=0.5: x^4 part 0.0869 mS
x=0.5: Fermi energy from bottom 0.0295 eV
Kubo/Boltzmann for the example | half-width (eV)
  x=0.5: 1.0237 | 0.00646
  x=0.8: 0.9905 | 0.00413
  x=1.5: 1.0004 | 0.00329
sigma(T)/sigma(0) at x=0.5, no phonons:
  4 K: 1.0002
  77 K: 1.0925
  300 K: 1.7975
Impurity range 0.3 nm: sigma/sigma(delta)
  x=0.5: 1.1800
  x=0.8: 1.3598
  x=1.5: 1.7094
Impurity density = 3.0e+13 cm^-2
Impurity strength |V| = 0.0914 eV nm2
Multiple scattering, sigma/sigma(Born): V>0 | V<0
  x=0.5: 1.0251 | 1.0906
  x=0.8: 0.9982 | 1.0472
  x=1.5: 1.0246 | 1.0042
Interference e^2/(2 pi h) over sigma, per unit log:
  x=0.5: 0.0142
  x=0.8: 0.0042
  x=1.5: 0.0015
finished without a failed check
```
